# Random fcc alloy cells: energy scatter and its first finite-size correction: verification in Python

```python
# Result under test: for E = J * sum over nearest-neighbour bonds of s_i s_j on
# a periodic fcc cell of N sites, with independent s = +1 or -1 of probability
# 1/2, the standard deviation of E/N is |J| sqrt(6/N), provided that the twelve
# neighbours of each site are distinct in the cell.
# J: pair coefficient (meV); s: +1 for atom A, -1 for atom B;
# links[i, j]: number of bonds joining sites i and j, periodic images included.
import itertools
import math
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12345)
k_mev = constants.k / constants.e * 1000.0

# Neighbour shells found from Cartesian distances, in units of half the cube edge
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
triples = np.array(list(itertools.product(range(-3, 4), repeat=3)))
dist2 = ((triples @ primitive) ** 2).sum(axis=1)
shell1 = triples[dist2 == 2]
shell2 = triples[dist2 == 4]
assert len(shell1) == 12 and len(shell2) == 6


def block_links(dims, shell):
    """Link matrix of a cell of dims primitive cells."""
    coords = np.array(list(itertools.product(*[range(d) for d in dims])))
    n = len(coords)
    links = np.zeros((n, n), dtype=np.float32)
    for vector in shell:
        image = (coords + vector) % np.array(dims)
        target = np.ravel_multi_index(image.T, dims)
        np.add.at(links, (np.arange(n), target), 1)
    return links


def pair_sum(spins, links):
    """Sum over bonds of s_i s_j for each row of spins."""
    return 0.5 * ((spins @ links) * spins).sum(axis=1).astype(float)


def all_states(n):
    bits = (np.arange(2 ** n)[:, None] >> np.arange(n)) & 1
    return (1 - 2 * bits).astype(np.float32)


def random_spins(count, n):
    return (2 * rng.integers(0, 2, size=(count, n)) - 1).astype(np.float32)


def fixed_variance(n):
    """Variance of the bond sum at exactly half A, half B (distinct bonds)."""
    bonds, touching = 6 * n, 132 * n
    c2, c4 = -1 / (n - 1), 3 / ((n - 1) * (n - 3))
    disjoint = bonds ** 2 - bonds - touching
    return bonds + touching * c2 + disjoint * c4 - (bonds * c2) ** 2


# Exact enumeration: skewed fcc supercell whose 18 sites form a cyclic group
n_small = 18
links_small = np.zeros((n_small, n_small), dtype=np.float32)
for vector in shell1:
    step = int(vector @ np.array([1, 4, 6]))
    for i in range(n_small):
        links_small[i, (i + step) % n_small] += 1
assert links_small.max() == 1 and np.trace(links_small) == 0
states = all_states(n_small)
q_small = pair_sum(states, links_small)
assert abs(q_small.mean()) < 1e-9
assert abs(q_small.var() - 6 * n_small) < 1e-6
is_a = (1 + states) / 2
aa_bonds = pair_sum(is_a, links_small)
unlike_bonds = ((is_a @ links_small) * (1 - is_a)).sum(axis=1).astype(float)
assert abs(aa_bonds.var() - 150 * n_small / 16) < 1e-6
assert abs(unlike_bonds.var() - 6 * n_small / 4) < 1e-6
half = states.sum(axis=1) == 0
assert abs(q_small[half].var() - fixed_variance(n_small)) < 1e-6
assert abs(q_small[half].mean() + 6 * n_small / (n_small - 1)) < 1e-6
assert abs(aa_bonds[half].var() - fixed_variance(n_small) / 16) < 1e-6

# Cell too small for distinct neighbours
links8 = block_links((2, 2, 2), shell1)
var8 = pair_sum(all_states(8), links8).var()
assert abs(var8 - np.triu(links8, 1).astype(float).__pow__(2).sum()) < 1e-6
ratio8 = math.sqrt(var8 / (6 * 8))
assert abs(ratio8 - math.sqrt(2)) < 1e-9

# Worked example: 64 cations
J, N = -5.0, 64
links = block_links((4, 4, 4), shell1)
assert links.max() == 1 and np.trace(links) == 0
sigma = abs(J) * math.sqrt(6 / N)
spins = random_spins(200000, N)
q = pair_sum(spins, links)
e_site = J * q / N
assert abs(e_site.std() / sigma - 1) < 0.01
skew_formula = math.copysign(48 / (6 ** 1.5 * math.sqrt(N)), J)
skew_sample = np.mean((e_site - e_site.mean()) ** 3) / e_site.std() ** 3
triangles = np.trace(np.linalg.matrix_power(links.astype(float), 3)) / 6
assert abs(triangles - 8 * N) < 1e-6
assert abs(skew_sample - skew_formula) < 0.05
like_energy = J * pair_sum(np.ones((1, N), dtype=np.float32), links)[0] / N
mixing = -like_energy
assert abs(mixing + 6 * J) < 1e-9 and abs(e_site.mean()) < 0.03

# Scaling with cell size and averaging over cells
target = 0.5
n_target = 6 * (J / target) ** 2
scaling = []
for dims, count in [((3, 3, 3), 40000), ((6, 10, 10), 8000)]:
    n = math.prod(dims)
    sampled = abs(J) * pair_sum(random_spins(count, n),
                                block_links(dims, shell1)).std() / n
    predicted = abs(J) * math.sqrt(6 / n)
    assert abs(sampled / predicted - 1) < 0.05
    scaling.append((n, predicted, sampled))
assert abs(n_target - scaling[1][0]) < 1e-6
cells = math.ceil((sigma / target) ** 2)
averaged = sigma / math.sqrt(cells)
usable = len(e_site) // cells * cells
means = e_site[:usable].reshape(-1, cells).mean(axis=1)
assert abs(means.std() / averaged - 1) < 0.03

# Fixed composition, same cell
sigma_fixed = abs(J) * math.sqrt(fixed_variance(N)) / N
mean_fixed = -6 * J / (N - 1)
ordered = np.repeat(np.array([1, -1], dtype=np.float32), N // 2)
spins_fixed = rng.permuted(np.tile(ordered, (200000, 1)), axis=1)
e_fixed = J * pair_sum(spins_fixed, links) / N
assert abs(e_fixed.std() / sigma_fixed - 1) < 0.01
assert abs(e_fixed.mean() - mean_fixed) < 0.02

# Neglected effect: second neighbours
J2 = -1.5
links2 = block_links((4, 4, 4), shell2)
sigma_two = math.sqrt((6 * J ** 2 + 3 * J2 ** 2) / N)
e_two = e_site + J2 * pair_sum(spins, links2) / N
assert abs(e_two.std() / sigma_two - 1) < 0.01

# Neglected effect: short-range order at growth temperature, fixed composition
T_growth = 900.0


def reweighted(temperature):
    """Mean and scatter per site after Boltzmann weighting of random cells."""
    exponent = -N * (e_fixed - e_fixed.mean()) / (k_mev * temperature)
    weight = np.exp(exponent - exponent.max())
    weight /= weight.sum()
    mean = weight @ e_fixed
    return mean, math.sqrt(weight @ (e_fixed - mean) ** 2)


def linear_shift(temperature):
    return -N * sigma_fixed ** 2 / (k_mev * temperature)


hot_shift = reweighted(10 * T_growth)[0] - e_fixed.mean()
assert abs(hot_shift / linear_shift(10 * T_growth) - 1) < 0.06
mean_T, sigma_T = reweighted(T_growth)
shift_T = mean_T - e_fixed.mean()

# Independent check: Monte Carlo exchange of unlike atoms in many copies
copies = 4000
mc = np.ascontiguousarray(spins_fixed[:copies].T)
neighbours = [np.flatnonzero(links[i]) for i in range(N)]
for _ in range(6000):
    i = int(rng.integers(N))
    j = (i + int(rng.integers(1, N))) % N
    field_i = mc[neighbours[i]].sum(axis=0)
    field_j = mc[neighbours[j]].sum(axis=0)
    change = J * (-2 * (mc[i] * field_i + mc[j] * field_j)
                  + 4 * links[i, j] * mc[i] * mc[j])
    accept = (mc[i] != mc[j]) & (
        rng.random(copies) < np.exp(-change / (k_mev * T_growth)))
    flip = np.where(accept, -1, 1).astype(np.float32)
    mc[i] *= flip
    mc[j] *= flip
assert np.all(mc.sum(axis=0) == 0)
e_mc = J * pair_sum(np.ascontiguousarray(mc.T), links) / N
assert abs(e_mc.mean() - mean_T) < 0.15
assert abs(e_mc.std() / sigma_T - 1) < 0.08

# Mean-field miscibility temperature: curvature of the free energy vanishes
T_mf = 12 * abs(J) / k_mev


def free_energy(m, temperature):
    p = np.array([(1 + m) / 2, (1 - m) / 2])
    return 6 * J * m ** 2 + k_mev * temperature * np.sum(p * np.log(p))


h = 0.01
curvature = (free_energy(h, T_mf) - 2 * free_energy(0, T_mf)
             + free_energy(-h, T_mf)) / h ** 2
assert abs(curvature) < 0.02

# Neglected effect: strain on a buffer matched to the mean composition
a_inas, a_gaas = 0.606, 0.565      # nm, rough
c11, c12 = 100.0, 50.0             # GPa, rough
a_mean = (a_inas + a_gaas) / 2
mismatch = (a_inas - a_gaas) / a_mean
biaxial = c11 + c12 - 2 * c12 ** 2 / c11
relaxed = minimize_scalar(
    lambda z: 0.5 * c11 * (2 + z ** 2) + c12 * (1 + 2 * z))
assert abs(relaxed.fun - biaxial) < 1e-6
volume = a_mean ** 3 / 4
stiffness = biaxial * 1e9 * volume * 1e-27 / constants.e * 1000.0
x_scatter = 0.5 / math.sqrt(N)
strain_mean = stiffness * (mismatch * x_scatter) ** 2
pair_strain = stiffness * mismatch ** 2 / (2 * N)
coefficients = np.triu(J * links.astype(float) + pair_strain, 1)
sigma_strained = math.sqrt((coefficients ** 2).sum()) / N
x_cell = (1 + spins.mean(axis=1).astype(float)) / 2
strain_energy = stiffness * (mismatch * (x_cell - 0.5)) ** 2
assert abs(x_cell.std() / x_scatter - 1) < 0.01
assert abs(strain_energy.mean() / strain_mean - 1) < 0.02
assert abs((e_site + strain_energy).std() / sigma_strained - 1) < 0.01

print(f"pair coefficient J: {J:.1f} meV")
print(f"sites N: {N}; bonds: {links.sum() / 2:.0f}; triangles: {triangles:.0f}")
print(f"scatter of E, formula: {sigma * N:.1f} meV per cell")
print(f"scatter of E/N, formula: {sigma:.3f} meV per site")
print(f"scatter of E/N, {len(e_site)} random cells: {e_site.std():.3f} meV")
print(f"skewness, formula: {skew_formula:.3f}; sampled: {skew_sample:.3f}")
print(f"mixing energy -6J: {mixing:.1f} meV per site")
print(f"enumerated cell: {n_small} sites, {len(states)} states")
print(f"  variance of bond sum, free composition: {q_small.var():.3f}")
print(f"  variance of bond sum, half and half: {q_small[half].var():.3f}")
print(f"  variance of A-A bond count: {aa_bonds.var():.3f}")
print(f"  variance of unlike bond count: {unlike_bonds.var():.3f}")
print(f"8-site cell: variance {var8:.1f}, scatter over formula {ratio8:.3f}")
print(f"N=64, |J| per unlike bond: scatter {sigma / 2:.3f} meV")
print(f"N=64, |J| per A-A bond: scatter "
      f"{abs(J) * math.sqrt(150 / (16 * N)):.3f} meV")
for n, predicted, sampled in scaling:
    print(f"N={n}: scatter formula {predicted:.3f}, sampled {sampled:.3f} meV")
print(f"target scatter: {target:.1f} meV; sites needed: {n_target:.0f}")
print(f"64-site cells to average: {cells}; scatter of mean: {averaged:.3f} meV")
print(f"half and half, N=64: variance of bond sum {fixed_variance(N):.2f}")
print(f"half and half: scatter {sigma_fixed:.3f} meV, ratio to free "
      f"{sigma_fixed / sigma:.3f}")
print(f"half and half: mean energy {mean_fixed:.3f} meV per site")
print(f"second-neighbour J2: {J2:.1f} meV; scatter with it: {sigma_two:.3f} meV")
print(f"growth temperature: {T_growth:.0f} K; kT: {k_mev * T_growth:.2f} meV")
print(f"mean-field miscibility temperature: {T_mf:.0f} K")
print(f"order shift, first order: {linear_shift(T_growth):.2f} meV per site")
print(f"order shift, reweighted: {shift_T:.2f} meV per site")
print(f"order shift, Monte Carlo: {e_mc.mean() - mean_fixed:.2f} meV per site")
print(f"thermal scatter, reweighted: {sigma_T:.2f} meV; "
      f"Monte Carlo: {e_mc.std():.2f} meV")
print(f"lattice constants InAs, GaAs: {a_inas:.3f}, {a_gaas:.3f} nm")
print(f"mean lattice constant: {a_mean:.4f} nm; mismatch: {mismatch:.4f}")
print(f"C11, C12, biaxial modulus: {c11:.0f}, {c12:.0f}, {biaxial:.0f} GPa")
print(f"volume per cation: {volume:.4f} nm^3")
print(f"modulus times volume: {stiffness:.0f} meV")
print(f"composition scatter, N=64: {x_scatter:.4f}")
print(f"misfit strain scatter: {100 * mismatch * x_scatter:.3f} percent")
print(f"mean strain energy: {strain_mean:.3f} meV per site")
print(f"strain coefficient per pair: {pair_strain:.3f} meV")
print(f"scatter of E/N with strain: {sigma_strained:.3f} meV")
print("verified")
```

Printed output:

```
pair coefficient J: -5.0 meV
sites N: 64; bonds: 384; triangles: 512
scatter of E, formula: 98.0 meV per cell
scatter of E/N, formula: 1.531 meV per site
scatter of E/N, 200000 random cells: 1.530 meV
skewness, formula: -0.408; sampled: -0.398
mixing energy -6J: 30.0 meV per site
enumerated cell: 18 sites, 262144 states
  variance of bond sum, free composition: 108.000
  variance of bond sum, half and half: 35.875
  variance of A-A bond count: 168.750
  variance of unlike bond count: 27.000
8-site cell: variance 96.0, scatter over formula 1.414
N=64, |J| per unlike bond: scatter 0.765 meV
N=64, |J| per A-A bond: scatter 1.914 meV
N=27: scatter formula 2.357, sampled 2.339 meV
N=600: scatter formula 0.500, sampled 0.499 meV
target scatter: 0.5 meV; sites needed: 600
64-site cells to average: 10; scatter of mean: 0.484 meV
half and half, N=64: variance of bond sum 320.97
half and half: scatter 1.400 meV, ratio to free 0.914
half and half: mean energy 0.476 meV per site
second-neighbour J2: -1.5 meV; scatter with it: 1.565 meV
growth temperature: 900 K; kT: 77.56 meV
mean-field miscibility temperature: 696 K
order shift, first order: -1.62 meV per site
order shift, reweighted: -1.96 meV per site
order shift, Monte Carlo: -1.93 meV per site
thermal scatter, reweighted: 1.69 meV; Monte Carlo: 1.64 meV
lattice constants InAs, GaAs: 0.606, 0.565 nm
mean lattice constant: 0.5855 nm; mismatch: 0.0700
C11, C12, biaxial modulus: 100, 50, 100 GPa
volume per cation: 0.0502 nm^3
modulus times volume: 31319 meV
composition scatter, N=64: 0.0625
misfit strain scatter: 0.438 percent
mean strain energy: 0.600 meV per site
strain coefficient per pair: 1.200 meV
scatter of E/N with strain: 1.388 meV
verified
```
